# Monopole screening, photon mass and area law in compact three-dimensional QED: a numerical check

```python
"""
Compact U(1) gauge theory in three Euclidean dimensions (Villain lattice form).
Result under test, for large beta = 1/(e^2 a), with hbar = c = 1:
    activity        zeta = exp(-2 pi^2 beta G0)
    photon mass     (M a)^2 = 8 pi^2 beta zeta
    string tension  sigma = 2 e^2 M / pi^2 = 8 K M,  K = e^2/(4 pi^2)
a: lattice spacing, e: gauge coupling, G0: lattice Green function at the origin,
K: stiffness of the sine-Gordon field chi, m: integer monopole charge.
A Wilson loop enters as a sheet across which chi jumps by 2 pi.
"""
import math
import numpy as np
import sympy as sp
from scipy import sparse, special
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve

PI = math.pi


def villain(angle, beta, power=0):
    """Sum over n of B^power exp(-beta B^2/2), with B = angle - 2 pi n."""
    reduced = (np.asarray(angle) + PI) % (2 * PI) - PI
    total = np.zeros_like(reduced)
    for n in range(-6, 7):
        flux = reduced - 2 * PI * n
        total += flux**power * np.exp(-beta * flux**2 / 2)
    return total


# ---- One cube: direct integral over its links, seven links gauge-fixed ----
beta_test = 0.3
grid = 2 * PI * np.arange(12) / 12
y0, y1, z10, z01, z11 = np.meshgrid(*([grid] * 5), indexing="ij", sparse=True)
other_faces = (villain(y1, beta_test) * villain(z10, beta_test)
               * villain(z11 - z01, beta_test) * villain(z01, beta_test)
               * villain(y0 + z11 - y1 - z10, beta_test))
z_links = np.mean(villain(y0, beta_test) * other_faces)
flux2_links = np.mean(villain(y0, beta_test, 2) * other_faces) / z_links
loop_links = np.mean(np.cos(y0) * villain(y0, beta_test) * other_faces) / z_links

m = np.arange(-12, 13)
gas = np.exp(-2 * PI**2 * beta_test * m**2 / 6)
z_gas = ((2 * PI)**-5 * (2 * PI / beta_test)**3
         / math.sqrt(12 * PI / beta_test) * gas.sum())
prob = gas / gas.sum()
flux2_gas = 5 / (6 * beta_test) + (2 * PI / 6)**2 * np.sum(prob * m**2)
loop_gas = math.exp(-5 / (12 * beta_test)) * np.sum(prob * np.cos(2 * PI * m / 6))
assert abs(z_links / z_gas - 1) < 1e-9
assert abs(flux2_links / flux2_gas - 1) < 1e-9
assert abs(loop_links / loop_gas - 1) < 1e-9

# Sheet form: summing exp(i m chi) over m confines chi to multiples of 2 pi.
k_test = 1 / (4 * PI**2 * beta_test)
chi_comb = 2 * PI * m
loop_sheet = (np.exp(-k_test / 2 * ((chi_comb - 2 * PI)**2 + 5 * chi_comb**2)).sum()
              / np.exp(-k_test / 2 * 6 * chi_comb**2).sum())
assert abs(loop_links / loop_sheet - 1) < 1e-9

# ---- Two cubes sharing a face: interaction between monopoles ----
n_angle = 64
angles = 2 * PI * np.arange(n_angle) / n_angle
step = 2 * PI / n_angle
face = villain(angles, beta_test)
shift = (np.arange(n_angle)[:, None] - np.arange(n_angle)[None, :]) % n_angle
convolve = face[shift] * step
five_faces = np.linalg.matrix_power(convolve, 4) @ face
z_two_direct = np.sum(face * five_faces**2) * step
laplace2 = np.array([[6.0, -1.0], [-1.0, 6.0]])
green2 = np.linalg.inv(laplace2)
m1, m2 = np.meshgrid(m, m, indexing="ij")
self_part = green2[0, 0] * (m1**2 + m2**2)
cross_part = 2 * green2[0, 1] * m1 * m2
prefactor = ((2 * PI / beta_test)**5.5 * beta_test
             / (2 * PI * math.sqrt(np.linalg.det(laplace2))))
z_two_gas = prefactor * np.exp(-2 * PI**2 * beta_test * (self_part + cross_part)).sum()
z_two_free = prefactor * np.exp(-2 * PI**2 * beta_test * self_part).sum()
assert abs(z_two_direct / z_two_gas - 1) < 1e-9
assert abs(z_two_direct / z_two_free - 1) > 1e-3

# ---- Sine-Gordon map: explicit particle sum against field integral ----
stiff, activity = 0.4, 0.7
charges = np.arange(-12, 13)
weight = np.zeros(len(charges))
for plus in range(25):
    for minus in range(25):
        if abs(plus - minus) <= 12:
            weight[plus - minus + 12] += (activity**(plus + minus)
                                          / math.factorial(plus) / math.factorial(minus))
q1, q2 = np.meshgrid(charges, charges, indexing="ij")
energy = green2[0, 0] * (q1**2 + q2**2) + 2 * green2[0, 1] * q1 * q2
particle_sum = np.sum(np.outer(weight, weight) * np.exp(-energy / (2 * stiff)))
line = np.linspace(-9, 9, 451)
c1, c2 = np.meshgrid(line, line, indexing="ij")
gauss = np.exp(-stiff / 2 * (6 * c1**2 + 6 * c2**2 - 2 * c1 * c2))
field_mean = (np.sum(gauss * np.exp(2 * activity * (np.cos(c1) + np.cos(c2))))
              / np.sum(gauss))
assert abs(particle_sum / field_mean - 1) < 1e-9


# ---- Debye screening: exact charge covariance of a dense two-site gas ----
def debye_error(z_act, k_stiff, q_max):
    q = np.arange(-q_max, q_max + 1)
    w = special.ive(np.abs(q), 2 * z_act)
    a, b = np.meshgrid(q, q, indexing="ij")
    e = green2[0, 0] * (a**2 + b**2) + 2 * green2[0, 1] * a * b
    p = np.outer(w, w) * np.exp(-e / (2 * k_stiff))
    p /= p.sum()
    exact = np.array([[np.sum(p * a * a), np.sum(p * a * b)],
                      [np.sum(p * a * b), np.sum(p * b * b)]])
    debye = np.linalg.inv(np.eye(2) / (2 * z_act) + green2 / k_stiff)
    return np.linalg.norm(exact - debye) / np.linalg.norm(debye)


err_dilute = debye_error(50.0, 20.0, 70)
err_dense = debye_error(200.0, 80.0, 140)
assert err_dilute < 0.01
assert 3.5 < err_dilute / err_dense < 4.5

# ---- Field correlator: the massless pole cancels ----
kx, ky, kz, mass_s, e2_s = sp.symbols("kx ky kz M e2", positive=True)
kvec = sp.Matrix([kx, ky, kz])
ksq = kx**2 + ky**2 + kz**2
density_s = 2 * (mass_s**2 * e2_s / (4 * sp.pi**2)) / 2
charge_corr = density_s * ksq / (ksq + mass_s**2)
photon_part = e2_s * (sp.eye(3) - kvec * kvec.T / ksq)
monopole_part = (2 * sp.pi)**2 * kvec * kvec.T / ksq**2 * charge_corr
massive = e2_s * (sp.eye(3) - kvec * kvec.T / (ksq + mass_s**2))
assert (photon_part + monopole_part - massive).applyfunc(sp.simplify) == sp.zeros(3, 3)


# ---- Lattice Green functions from the heat kernel, t = exp(2u) ----
def heat_integral(function):
    return quad(lambda u: 2 * math.exp(2 * u) * function(math.exp(2 * u)),
                -15, 25, epsabs=1e-12, epsrel=1e-10, limit=400)[0]


g0 = heat_integral(lambda t: special.i0e(2 * t)**3)
g1 = heat_integral(lambda t: special.i0e(2 * t)**2 * special.i1e(2 * t))


def green_drop(mass):
    """G0 minus the massive Green function at the origin."""
    return heat_integral(lambda t: -math.expm1(-mass**2 * t) * special.i0e(2 * t)**3)


def green_periodic(size):
    k = 2 - 2 * np.cos(2 * PI * np.arange(size) / size)
    khat = k[:, None, None] + k[None, :, None] + k[None, None, :]
    khat[0, 0, 0] = np.inf
    return np.sum(1 / khat) / size**3


g0_sum = 2 * green_periodic(48) - green_periodic(24)
assert abs(g0 - g0_sum) < 5e-5
assert abs(g0 - g1 - 1 / 6) < 1e-8
assert abs(green_drop(0.01) / (0.01 / (4 * PI)) - 1) < 0.02


# ---- Sheet action of a long strip loop, lengths in units of 1/M ----
def path_laplacian(n):
    d = np.diff(np.eye(n), axis=0)
    return sparse.csc_matrix(d.T @ d)


def sheet_action(n_sheet, nx, nz, h, quadratic=False):
    """Minimum of integral [(grad chi - 2 pi S)^2/2 + 1 - cos chi] over the plane.
    One quadrant is solved; chi is odd across the sheet and even along it."""
    lap = (sparse.kron(path_laplacian(nx), sparse.identity(nz))
           + sparse.kron(sparse.identity(nx), path_laplacian(nz))).tocsc()
    edge = np.zeros((nx, nz))
    edge[:, 0] = 1
    edge = edge.ravel()
    jump = np.zeros((nx, nz))
    jump[:n_sheet, 0] = PI
    jump = jump.ravel()
    base = (lap + sparse.diags(2 * edge)).tocsc()
    chi = spsolve((base + h**2 * sparse.identity(nx * nz)).tocsc(), 2 * jump)
    converged = quadratic
    if not quadratic:
        for _ in range(30):
            residual = base @ chi - 2 * jump + h**2 * np.sin(chi)
            change = spsolve((base + sparse.diags(h**2 * np.cos(chi))).tocsc(), residual)
            chi = chi - change
            if np.max(np.abs(change)) < 1e-9:
                converged = True
                break
    assert converged
    potential = chi**2 / 2 if quadratic else 1 - np.cos(chi)
    return 4 * (chi @ (lap @ chi) / 2 + np.sum(edge * (chi - jump)**2)
                + h**2 * np.sum(potential))


h_line = 0.05
tension_full = sheet_action(1, 1, 300, h_line) / (2 * h_line)
tension_quad = sheet_action(1, 1, 300, h_line, quadratic=True) / (2 * h_line)
assert abs(tension_full / 8 - 1) < 2e-3
assert abs(tension_quad / PI**2 - 1) < 2e-3
# Quadratic tension again, from the massive flux correlator (e^2 = M = 1).
tension_flux = quad(lambda k: 0.5 / (2 * PI) / (k**2 + 1), -np.inf, np.inf)[0]
assert abs(tension_quad / (4 * PI**2) / tension_flux - 1) < 2e-3

h_plane = 0.1
widths = [1, 2, 4, 6, 8, 10]
actions = [sheet_action(round(r / (2 * h_plane)), round((r / 2 + 6) / h_plane),
                        70, h_plane) for r in widths]
slopes = np.diff(actions) / np.diff(widths)
assert abs(slopes[-1] / 8 - 1) < 0.01
# Short distances: logarithmic Coulomb law, coefficient 2 pi.
h_short = 0.005
short = [sheet_action(n, 160, 150, h_short) for n in (5, 10)]
log_coefficient = (short[1] - short[0]) / math.log(2)
assert abs(log_coefficient / (2 * PI) - 1) < 0.03


# ---- Worked example ----
def leading(beta):
    zeta = math.exp(-2 * PI**2 * beta * g0)
    mass = math.sqrt(8 * PI**2 * beta * zeta)
    return zeta, mass, 2 * mass / (PI**2 * beta)


beta = 4.0
zeta, mass, sigma = leading(beta)
stiffness = 1 / (4 * PI**2 * beta)


def gap(x):
    return x - mass * math.exp(PI**2 * beta * green_drop(x))


mass_tadpole = brentq(gap, 0.5 * mass, 2 * mass, xtol=1e-13)
loop_parameter = PI * beta * mass / 2
assert abs((mass_tadpole / mass - 1) / (loop_parameter / 2) - 1) < 0.05

print("CHECKS (dimensionless)")
print(f"one cube, beta: {beta_test:.1f}")
print(f"one cube, Wilson loop from links: {loop_links:.8f}")
print(f"one cube, Wilson loop from monopoles: {loop_gas:.8f}")
print(f"one cube, flux variance from links: {flux2_links:.6f}")
print(f"one cube, flux variance from monopoles: {flux2_gas:.6f}")
print(f"two cubes, Z direct / Z gas: {z_two_direct / z_two_gas:.10f}")
print(f"two cubes, Z direct / Z without interaction: {z_two_direct / z_two_free:.5f}")
print(f"two sites, particle sum: {particle_sum:.8f}")
print(f"two sites, field integral: {field_mean:.8f}")
print(f"Debye relative error, activity 50: {err_dilute:.2e}")
print(f"Debye relative error, activity 200: {err_dense:.2e}")
print(f"G0 from heat kernel: {g0:.6f}")
print(f"G0 from momentum sums: {g0_sum:.6f}")
print(f"G0 - G1: {g0 - g1:.6f}")
print(f"tension/(K M), numerical, full cosine: {tension_full:.4f}")
print(f"tension/(K M), numerical, quadratic: {tension_quad:.4f}")
print(f"short-distance log coefficient of E: {log_coefficient:.3f}")
print(f"2 pi for comparison: {2 * PI:.3f}")
print("STRIP LOOP: mean slope of E(MR), dimensionless")
for left, right, slope in zip(widths[:-1], widths[1:], slopes):
    print(f"MR from {left} to {right}: {slope:.4f}")
print("WORKED EXAMPLE")
print(f"beta = 1/(e^2 a): {beta:.1f}")
print(f"core action 2 pi^2 beta G0: {2 * PI**2 * beta * g0:.4f}")
print(f"activity zeta per site: {zeta:.4e}")
print(f"monopole density, both signs: {2 * zeta:.4e} a^-3")
print(f"dipole weight / zeta: {math.exp(-2 * PI**2 * beta / 3) / zeta:.3e}")
print(f"stiffness K: {stiffness:.6f} a^-1")
print(f"photon mass M: {mass:.4e} a^-1")
print(f"photon mass M: {mass * beta:.4e} e^2")
print(f"screening length 1/M: {1 / mass:.1f} a")
print(f"monopoles per cubic screening length: {2 * zeta / mass**3:.2f}")
print(f"loop parameter pi M/(2 e^2): {loop_parameter:.5f}")
print(f"tadpole-corrected M / leading M: {mass_tadpole / mass:.5f}")
print(f"string tension sigma: {sigma:.4e} a^-2")
print(f"string tension sigma: {sigma * beta**2:.4e} e^4")
print(f"quadratic estimate e^2 M/4: {mass / (4 * beta):.4e} a^-2")
print(f"quadratic estimate / sigma: {mass / (4 * beta) / sigma:.4f}")
print("SCAN: beta, M in a^-1, sigma in a^-2, pi M/(2 e^2)")
for b in (3.0, 4.0, 5.0):
    _, mb, sb = leading(b)
    print(f"{b:.1f}  {mb:.4e}  {sb:.4e}  {PI * b * mb / 2:.5f}")
print("finished without a failed check")
```

Running it gives:

```
CHECKS (dimensionless)
one cube, beta: 0.3
one cube, Wilson loop from links: 0.18909911
one cube, Wilson loop from monopoles: 0.18909911
one cube, flux variance from links: 3.332325
one cube, flux variance from monopoles: 3.332325
two cubes, Z direct / Z gas: 1.0000000000
two cubes, Z direct / Z without interaction: 1.01413
two sites, particle sum: 10.56208421
two sites, field integral: 10.56208421
Debye relative error, activity 50: 1.26e-03
Debye relative error, activity 200: 3.15e-04
G0 from heat kernel: 0.252731
G0 from momentum sums: 0.252729
G0 - G1: 0.166667
tension/(K M), numerical, full cosine: 7.9997
tension/(K M), numerical, quadratic: 9.8665
short-distance log coefficient of E: 6.312
2 pi for comparison: 6.283
STRIP LOOP: mean slope of E(MR), dimensionless
MR from 1 to 2: 9.1362
MR from 2 to 4: 8.1721
MR from 4 to 6: 8.0150
MR from 6 to 8: 8.0006
MR from 8 to 10: 7.9991
WORKED EXAMPLE
beta = 1/(e^2 a): 4.0
core action 2 pi^2 beta G0: 19.9548
activity zeta per site: 2.1564e-09
monopole density, both signs: 4.3127e-09 a^-3
dipole weight / zeta: 1.722e-03
stiffness K: 0.006333 a^-1
photon mass M: 8.2525e-04 a^-1
photon mass M: 3.3010e-03 e^2
screening length 1/M: 1211.8 a
monopoles per cubic screening length: 7.67
loop parameter pi M/(2 e^2): 0.00519
tadpole-corrected M / leading M: 1.00260
string tension sigma: 4.1808e-05 a^-2
string tension sigma: 6.6892e-04 e^4
quadratic estimate e^2 M/4: 5.1578e-05 a^-2
quadratic estimate / sigma: 1.2337
SCAN: beta, M in a^-1, sigma in a^-2, pi M/(2 e^2)
3.0  8.6577e-03  5.8480e-04  0.04080
4.0  8.2525e-04  4.1808e-05  0.00519
5.0  7.6165e-05  3.0869e-06  0.00060
finished without a failed check
```
